# Why a filled d shell gets a Hubbard energy from sphere projectors: a program that tests the result

```python
# RESULT UNDER TEST
# A hydrogenic 3d orbital (nuclear charge Z) has the fraction
#   q = 1 - exp(-x) * sum_{k=0..6} x^k/k!,  x = 2 Z R / 3,
# inside a sphere of radius R. If Hubbard occupations are the unnormalized
# d weights in that sphere, a filled d shell has the Dudarev energy
#   E = 5 U q (1-q)             (whole-orbital projector: 0),
# the potential strength
#   v = U (1/2 - q)             (whole-orbital projector: -U/2),
# and the first-order level shift
#   q v                         (whole-orbital projector: -U/2).
# U is the effective Hubbard parameter. Hartree atomic units throughout.
import math
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.special import gammaincinv
from sympy.physics.hydrogen import R_nl

Z, R, U = 9.0, 2.0, 0.2
EV = physical_constants["Hartree energy in eV"][0]


def fraction_formula(radius):
    x = 2 * Z * radius / 3
    return 1 - math.exp(-x) * sum(x**k / math.factorial(k) for k in range(7))


# Radial function taken from the general hydrogenic definition
r_sym = sp.symbols("r", positive=True)
radial = sp.lambdify(r_sym, R_nl(3, 2, r_sym, int(Z)), "numpy")
nodes, weights = np.polynomial.legendre.leggauss(80)


def radial_grid(radius):
    return 0.5 * radius * (nodes + 1), 0.5 * radius * weights


def fraction_quadrature(radius):
    r, w = radial_grid(radius)
    return float(np.sum(w * r**2 * radial(r)**2))


# Test: normalization and enclosed fraction against direct quadrature
assert abs(fraction_quadrature(15.0) - 1) < 1e-10
radii = [1.0, 1.5, 2.0, 2.5, 3.0]
for radius in radii:
    assert abs(fraction_quadrature(radius) - fraction_formula(radius)) < 1e-11
norm_squared = (2 * Z / 3)**7 / math.factorial(6)
assert abs(radial(0.7)**2 / (norm_squared * 0.7**4
           * math.exp(-2 * Z * 0.7 / 3)) - 1) < 1e-12
q = fraction_formula(R)

# Real d harmonics on an angular quadrature grid
cos_t, w_t = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(12) / 12
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
X, Y, C = (st * np.cos(ph)).ravel(), (st * np.sin(ph)).ravel(), ct.ravel()
w_ang = np.repeat(w_t, 12) * 2 * np.pi / 12
a = math.sqrt(15 / (4 * math.pi))
harmonics = np.array([a * X * Y, a * Y * C, a * C * X,
                      a / 2 * (X**2 - Y**2),
                      math.sqrt(5 / (16 * math.pi)) * (3 * C**2 - 1)])

# Five orthonormal 3d orbitals in an arbitrarily mixed basis
rng = np.random.default_rng(3)
mixing = np.linalg.qr(rng.normal(size=(5, 5)))[0]
r_in, w_in = radial_grid(R)
orbitals = np.einsum("r,mi,ma->ira", radial(r_in), mixing, harmonics)
projected = np.einsum("a,ma,ira->mir", w_ang, harmonics, orbitals)


def occupation_matrix(filling):
    return np.einsum("i,r,mir,nir->mn", filling, w_in * r_in**2,
                     projected, projected)


def dudarev_one_spin(n):
    return 0.5 * U * np.trace(n - n @ n)


# Test: filled-shell occupation matrix and energy
n_full = occupation_matrix(np.ones(5))
assert np.allclose(n_full, q * np.eye(5), atol=1e-10)
energy = 5 * U * q * (1 - q)
assert abs(2 * dudarev_one_spin(n_full) - energy) < 1e-10
assert energy > 0

# Test: potential matrix as the derivative of the energy, for a partly
# filled non-diagonal case and for the filled shell
step = 1e-4


def numerical_potential(n):
    v = np.zeros((5, 5))
    for i in range(5):
        for j in range(5):
            d = np.zeros((5, 5))
            d[i, j] = step
            v[i, j] = (dudarev_one_spin(n + d)
                       - dudarev_one_spin(n - d)) / (2 * step)
    return v


n_part = occupation_matrix(np.array([1.0, 0.8, 0.5, 0.1, 0.0]))
assert np.max(np.abs(n_part - np.diag(np.diag(n_part)))) > 0.01
assert np.allclose(numerical_potential(n_part),
                   U * (0.5 * np.eye(5) - n_part.T), atol=1e-9)
v = U * (0.5 - q)
assert np.allclose(numerical_potential(n_full), v * np.eye(5), atol=1e-9)


# Test: level shift as the derivative with respect to one orbital filling
def filling_derivative(scale):
    up, down = np.ones(5), np.ones(5)
    up[0] += step
    down[0] -= step
    return (dudarev_one_spin(occupation_matrix(up) / scale)
            - dudarev_one_spin(occupation_matrix(down) / scale)) / (2 * step)


shift = q * v
assert abs(filling_derivative(1.0) - shift) < 1e-9
shift_error = U * (1 - q) * (1 + 2 * q) / 2
assert abs(filling_derivative(1.0) + U / 2 - shift_error) < 1e-9

# Test: for the fixed orbital, the projector divided by q removes the
# energy error and the first-order error of the level shift
energy_cured = 2 * dudarev_one_spin(n_full / q)
shift_cured = filling_derivative(q)
assert abs(energy_cured) < 1e-9
assert abs(shift_cured + U / 2) < 1e-9

# Radial Schroedinger equation with a step potential inside the sphere;
# the sphere edge lies midway between two grid points
h = R / 400.5
grid = h * np.arange(1, 2001)
inside = grid < R


def solve_radial(strength):
    diagonal = 1 / h**2 + 3 / grid**2 - Z / grid + strength * inside
    off = np.full(len(grid) - 1, -0.5 / h**2)
    e, u = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
    density = u[:, 0]**2 / np.sum(u[:, 0]**2)
    return float(e[0]), float(np.sum(density[inside]))


level_0, q_grid = solve_radial(0.0)
# Finite-difference errors are of order h^2, hence these tolerances
assert abs(level_0 + Z**2 / 18) < 1e-3
assert abs(q_grid - q) < 1e-4
small = 1e-3
response = (solve_radial(small)[0] - solve_radial(-small)[0]) / (2 * small)
assert abs(response - q) < 1e-4

# Self-consistent relaxation of the orbital in the step potential
q_relaxed = q_grid
for _ in range(40):
    level_relaxed, q_new = solve_radial(U * (0.5 - q_relaxed))
    change = abs(q_new - q_relaxed)
    q_relaxed = q_new
    if change < 1e-10:
        break
assert change < 1e-8
energy_grid = 5 * U * q_grid * (1 - q_grid)
energy_relaxed = 5 * U * q_relaxed * (1 - q_relaxed)
assert q_relaxed > q_grid
assert 0 < energy_relaxed < energy_grid
assert energy_relaxed > 0.8 * energy_grid

# Radii enclosing half and 99 percent, and the largest spurious energy
r_half = 3 * gammaincinv(7, 0.5) / (2 * Z)
r_99 = 3 * gammaincinv(7, 0.99) / (2 * Z)
assert abs(fraction_quadrature(r_half) - 0.5) < 1e-10
assert abs(fraction_quadrature(r_99) - 0.99) < 1e-10
scan = np.linspace(0, 1, 1001)
scan_energy = [2 * dudarev_one_spin(s * np.eye(5)) for s in scan]
assert abs(scan[int(np.argmax(scan_energy))] - 0.5) < 1e-9
energy_max = max(scan_energy)
assert abs(energy_max - 5 * U / 4) < 1e-12

# Test: leading behaviour for small missing weight, from the functional
tiny = 1e-5
near = (1 - tiny) * np.eye(5)
assert abs(2 * dudarev_one_spin(near) / (5 * U * tiny) - 1) < 1e-4
near_shift = (1 - tiny) * numerical_potential(near)[0, 0]
assert abs((near_shift + U / 2) / (1.5 * U * tiny) - 1) < 1e-3

print(f"Nuclear charge Z = {Z:.0f}")
print(f"Sphere radius R = {R:.1f} bohr")
print(f"Effective Hubbard U = {U:.3f} hartree = {U*EV:.3f} eV")
print(f"Dimensionless radius x = {2*Z*R/3:.1f}")
print(f"Sum of x^k/k!, k=0..6 = "
      f"{sum((2*Z*R/3)**k/math.factorial(k) for k in range(7)):.2f}")
print(f"exp(-x) = {math.exp(-2*Z*R/3):.5e}")
print(f"Fraction inside q = {q:.5f}")
print(f"Missing fraction 1-q = {1-q:.5f}")
print(f"Fraction by quadrature = {fraction_quadrature(R):.5f}")
print(f"Spurious energy, filled shell = {energy:.5f} hartree"
      f" = {energy*EV:.3f} eV")
print(f"Small-loss estimate 5U(1-q) = {5*U*(1-q):.5f} hartree")
print(f"Potential strength v = {v:.5f} hartree")
print(f"Whole-orbital value -U/2 = {-U/2:.5f} hartree")
print(f"Error of potential strength = {v+U/2:.5f} hartree"
      f" = {(v+U/2)*EV:.3f} eV")
print(f"Level shift q*v = {shift:.5f} hartree")
print(f"Error of level shift = {shift_error:.5f} hartree"
      f" = {shift_error*EV:.3f} eV")
print(f"Small-loss estimate 1.5U(1-q) = {1.5*U*(1-q):.5f} hartree")
print(f"Largest spurious energy (q=1/2) = {energy_max:.5f} hartree")
print(f"Radius enclosing 50 percent = {r_half:.4f} bohr")
print(f"Radius enclosing 99 percent = {r_99:.4f} bohr")
print("Table: R (bohr), q, energy (hartree), v (hartree), q*v (hartree)")
for radius in radii:
    f = fraction_formula(radius)
    print(f"{radius:.1f}  {f:.5f}  {5*U*f*(1-f):.5f}  "
          f"{U*(0.5-f):.5f}  {f*U*(0.5-f):.5f}")
print(f"Renormalized, fixed orbital: energy = {abs(energy_cured):.5f} hartree")
print(f"Renormalized, fixed orbital: level shift = {shift_cured:.5f} hartree")
print(f"Level response to unit step, radial solver = {response:.5f}")
print(f"Radial solver, fixed orbital: q = {q_grid:.5f}")
print(f"Radial solver, relaxed orbital: q = {q_relaxed:.5f}")
print(f"Radial solver, fixed: energy = {energy_grid:.5f} hartree")
print(f"Radial solver, relaxed: energy = {energy_relaxed:.5f} hartree")
print(f"Radial solver, relaxed: level shift = "
      f"{level_relaxed-level_0:.5f} hartree")
print("success")
```

Running it gives:

```
Nuclear charge Z = 9
Sphere radius R = 2.0 bohr
Effective Hubbard U = 0.200 hartree = 5.442 eV
Dimensionless radius x = 12.0
Sum of x^k/k!, k=0..6 = 7457.80
exp(-x) = 6.14421e-06
Fraction inside q = 0.95418
Missing fraction 1-q = 0.04582
Fraction by quadrature = 0.95418
Spurious energy, filled shell = 0.04372 hartree = 1.190 eV
Small-loss estimate 5U(1-q) = 0.04582 hartree
Potential strength v = -0.09084 hartree
Whole-orbital value -U/2 = -0.10000 hartree
Error of potential strength = 0.00916 hartree = 0.249 eV
Level shift q*v = -0.08667 hartree
Error of level shift = 0.01333 hartree = 0.363 eV
Small-loss estimate 1.5U(1-q) = 0.01375 hartree
Largest spurious energy (q=1/2) = 0.25000 hartree
Radius enclosing 50 percent = 1.1116 bohr
Radius enclosing 99 percent = 2.4284 bohr
Table: R (bohr), q, energy (hartree), v (hartree), q*v (hartree)
1.0  0.39370  0.23870  0.02126  0.00837
1.5  0.79322  0.16402  -0.05864  -0.04652
2.0  0.95418  0.04372  -0.09084  -0.08667
2.5  0.99237  0.00757  -0.09847  -0.09772
3.0  0.99896  0.00104  -0.09979  -0.09969
Renormalized, fixed orbital: energy = 0.00000 hartree
Renormalized, fixed orbital: level shift = -0.10000 hartree
Level response to unit step, radial solver = 0.95418
Radial solver, fixed orbital: q = 0.95418
Radial solver, relaxed orbital: q = 0.95660
Radial solver, fixed: energy = 0.04372 hartree
Radial solver, relaxed: energy = 0.04152 hartree
Radial solver, relaxed: level shift = -0.08725 hartree
success
```
